# Saturation voltage of a transistor with field-dependent mobility

## Problem

An n-channel silicon transistor has channel length \(L\), width \(W\) and gate capacitance per area \(C\). Its gate overdrive, the gate voltage minus the threshold voltage, is \(V_G=0.6\) V. The source is at zero voltage and the drain at \(V_D\). Electrons drift along the channel with speed

\[
v=\frac{\mu E}{1+E/E_c},
\]

where \(E\) is the magnitude of the field along the channel, \(\mu\) the low-field mobility and \(E_c\) the critical field. The product \(V_c=E_cL\) is 0.4 V.

(a) Find the drain current \(I\) as a function of \(V_D\).

(b) Show that the current stops rising at \(V_D=0.4\) V.

(c) Find how fast the electrons move at the drain end at that point, and explain why the current does not fall at higher \(V_D\).

Use the gradual-channel approximation: at a point where the channel voltage is \(V(x)\), the mobile charge per area has magnitude \(C(V_G-V)\). Neglect diffusion, contact resistance and any variation of the body charge along the channel.

## Hints

1. In the steady state the same current crosses every section of the channel. Write it as width times charge per area times speed.
2. Put \(E=dV/dx\) and clear the denominator before integrating. Each term can then be integrated without knowing \(V(x)\).
3. At the maximum of a quotient \(N/D\), \(N'D=ND'\). Keep this relation in its unexpanded form as well, since it answers part (c).
4. The speed law has an upper limit. Compare it with the speed that the current formula demands at the drain.

## Solution

### (a) The current

The channel voltage rises from source to drain, so \(E=dV/dx\) is positive. Counting \(I\) as positive,

\[
I=WC(V_G-V)\,\frac{\mu\,dV/dx}{1+(1/E_c)\,dV/dx}.
\]

Multiplying by the denominator gives

\[
I\left(1+\frac{1}{E_c}\frac{dV}{dx}\right)=WC\mu\,(V_G-V)\frac{dV}{dx}.
\]

Integrate from \(x=0\), where \(V=0\), to \(x=L\), where \(V=V_D\). Since \(I\) is constant,

\[
I\left(L+\frac{V_D}{E_c}\right)=WC\mu\left(V_GV_D-\frac{V_D^2}{2}\right).
\]

Division by \(L\), with \(E_cL=V_c\), yields

\[
I=\frac{WC\mu}{L}\;\frac{V_GV_D-V_D^2/2}{1+V_D/V_c}.
\]

The numerator is the constant-mobility result. The denominator is the reduction caused by the mean field \(V_D/L\).

### (b) Where the current stops rising

Let \(N=V_GV_D-V_D^2/2\) and \(D=1+V_D/V_c\). Then \(N'=V_G-V_D\) and \(D'=1/V_c\), and the condition \(N'D=ND'\) reads

\[
(V_G-V_D)\left(1+\frac{V_D}{V_c}\right)=\frac{1}{V_c}\left(V_GV_D-\frac{V_D^2}{2}\right).
\]

Multiply by \(V_c\) and expand the left side:

\[
V_GV_c+V_GV_D-V_cV_D-V_D^2=V_GV_D-\frac{V_D^2}{2}.
\]

The terms \(V_GV_D\) cancel, leaving

\[
V_GV_c-V_cV_D-\frac{V_D^2}{2}=0,
\qquad\text{or}\qquad
V_D^2+2V_cV_D-2V_GV_c=0.
\]

The roots are \(-V_c\pm\sqrt{V_c^2+2V_GV_c}\). The drain voltage is positive, so the upper sign applies:

\[
V_{\rm sat}=V_c\left(\sqrt{1+\frac{2V_G}{V_c}}-1\right).
\]

This is a maximum. The slope \(dI/dV_D\) has the sign of \(V_GV_c-V_cV_D-V_D^2/2\), which is positive at \(V_D=0\) and decreases steadily as \(V_D\) grows. At \(V_D=V_G\) it equals \(-V_G^2/2\), so the maximum lies below the overdrive. With the given values,

\[
V_{\rm sat}=0.4\left(\sqrt{1+\frac{2\times0.6}{0.4}}-1\right)\text{V}
=0.4\,(2-1)\ \text{V}=0.4\ \text{V}.
\]

### (c) The drain end

As \(E\) grows, the speed approaches \(v_s=\mu E_c\) from below. The condition \(N'D=N/V_c\) can be rearranged to \(N/D=V_cN'\). The current at the maximum is therefore

\[
I_{\rm sat}=\frac{WC\mu}{L}\,V_c\,(V_G-V_{\rm sat})=WCv_s\,(V_G-V_{\rm sat}).
\]

This is the drain-end charge moving at the limiting speed \(v_s\). The speed law reaches \(v_s\) only in the limit of infinite field, so the ideal solution is singular at the drain. The channel profile shows how.

Integrate the equation of part (a) from the source to a general point \(x\) and divide by \(WC\mu\). With \(j=IL/(WC\mu)\), which has the unit V²,

\[
j\,\frac{x}{L}+\frac{j}{V_c}V=V_GV-\frac{V^2}{2}.
\]

At the maximum \(j/V_c=V_G-V_{\rm sat}\), so

\[
V_{\rm sat}V-\frac{V^2}{2}=j\,\frac{x}{L}.
\]

Setting \(x=L\) and \(V=V_{\rm sat}\) gives \(j=V_{\rm sat}^2/2=0.08\) V². What remains is \(V^2-2V_{\rm sat}V+V_{\rm sat}^2x/L=0\). The root that vanishes at the source is

\[
V(x)=V_{\rm sat}\left(1-\sqrt{1-\frac{x}{L}}\right),
\qquad
E(x)=\frac{V_{\rm sat}}{2L\sqrt{1-x/L}}.
\]

The field diverges at \(x=L\), while the voltage stays finite. The voltage is 0.117 V at mid-channel and 0.2 V at \(x/L=0.75\), so half of the drop falls in the last quarter of the channel.

Beyond the maximum, the formula of part (a) falls. The drain-end speed that it would need is

\[
\frac{v(L)}{v_s}=\frac{N/D}{V_c(V_G-V_D)}.
\]

For \(V_D<V_G\) this exceeds one when \(N/V_c>N'D\), which is the condition for a negative slope. At \(V_D=0.5\) V, for instance, \(N/D=0.175/2.25=0.0778\) V² and the ratio is \(0.0778/(0.4\times0.1)=1.94\). The speed law forbids this, so the falling branch is not a solution. At \(V_D=V_G\) the formula would need a finite current with no mobile charge, which is also impossible.

A simple completion of the model holds the current at \(I_{\rm sat}\) and places the extra voltage in a short region at the drain. That is a physical assumption added to the gradual-channel equations, which do not describe this region.

### Long and short channels

When \(V_c\gg V_G\), use \(\sqrt{1+2r}\approx1+r-r^2/2\) with \(r=V_G/V_c\):

\[
V_{\rm sat}\approx V_G-\frac{V_G^2}{2V_c}.
\]

The first term is the constant-mobility result, in which the current saturates when the drain-end charge vanishes. When \(V_c\ll V_G\), the 1 under the root is negligible and

\[
V_{\rm sat}\approx\sqrt{2V_GV_c}-V_c .
\]

In this limit \(V_{\rm sat}\) is small compared with \(V_G\), and the current tends to \(WCv_sV_G\), linear in the overdrive. The present case lies between the two. Its current is \(0.08/0.18=0.44\) of the constant-mobility value, for which \(j=V_G^2/2=0.18\) V².

The short-channel limit is approached slowly. The current is the fraction \(1-V_{\rm sat}/V_G\) of \(WCv_sV_G\), and this fraction is still only 0.7 at \(V_c=0.039\) V. With the critical field of 0.04 MV/cm used below, that means a channel of about 10 nm, too short for the gradual-channel approximation. At an overdrive of 0.6 V the limit is therefore out of reach within the model. The fraction depends only on \(V_G/V_c\), so a larger overdrive brings it closer: a thick-oxide device with \(V_G=10\) V and \(V_c=0.6\) V (a channel of 300 nm at \(\mu=500\) cm²/Vs) reaches 0.71.

### A real device of this size

Rough values for a silicon transistor of the 100 nm class at 300 K are \(\mu=250\) cm²/Vs and \(v_s=10^7\) cm/s. They give \(E_c=v_s/\mu=0.04\) MV/cm, and \(L=100\) nm then gives \(V_c=0.4\) V. An oxide of 2 nm SiO₂ (relative permittivity 3.9) has \(C=1.73\) µF/cm², so

\[
\frac{I_{\rm sat}}{W}=Cv_s(V_G-V_{\rm sat})
=1.73\times10^{-6}\times10^{7}\times0.2\ \text{A/cm}\approx350\ \text{µA/µm}.
\]

The first three effects below each move the onset by 11 to 14%. The fourth concerns the region where the model itself fails. Each estimate adds one effect and leaves out the others. The temperature estimate changes both mobility and threshold, each of which alone gives 0.43 V.

- **Body charge.** The depletion charge grows towards the drain, and to first order in \(V\) the mobile charge becomes \(C(V_G-mV)\), where \(m\) is one plus the ratio of depletion to oxide capacitance. For a doping of \(10^{18}\) cm⁻³ the depletion depth is about 35 nm and \(m\approx1.17\). Repeating part (b) with \(mV_D^2/2\) in place of \(V_D^2/2\) replaces \(V_G\) by \(V_G/m\) in the result, which becomes 0.355 V.
- **Contacts.** A rough 100 Ω µm on each side lowers the current by about 8% and takes about 0.03 V at each contact. The smaller internal overdrive lowers the internal onset, but the two contact drops add to it, and the terminal value rises to 0.45 V.
- **Temperature.** At 358 K and fixed gate voltage, take \(\mu\propto T^{-3/2}\), \(v_s\) unchanged and a threshold falling by 1 mV/K. The onset rises to 0.46 V.
- **The drain region.** The gradual-channel approximation becomes unreliable within roughly \(\sqrt{(\epsilon_{\rm Si}/\epsilon_{\rm ox})\,t_{\rm ox}d}=14.5\) nm of the drain, where \(t_{\rm ox}\) is the oxide thickness and \(d\) the depletion depth. The ideal profile puts 0.15 V there. If this length is removed, the remaining channel saturates with 0.38 V at its end, and the current is 8% higher. The drop across the removed length must be added to get the drain voltage, and finding it needs a two-dimensional solution.

The current has further errors. Taking the inversion charge to lie about 1.2 nm below the oxide lowers the capacitance by 17%. For nondegenerate electrons whose diffusion coefficient is \(kT/q\) times the field-reduced mobility, diffusion adds \((kT/q)\,dV/dx\) to the drift term \((V_G-V)\,dV/dx\) of part (a). Integrated from 0 to \(V_{\rm sat}\), these give \((kT/q)V_{\rm sat}\) and \(V_GV_{\rm sat}-V_{\rm sat}^2/2\). Their ratio is \(2(kT/q)/(2V_G-V_{\rm sat})\), so diffusion would add 6.5% of the drift current for the same electrostatic drop along the channel. It also raises the drain voltage at the onset, a shift not included in the estimates above. Replacing \(V_G\) by \(V_G+kT/q\) in part (b) gives an electrostatic drop of 0.41 V. Adding \((kT/q)\) times the logarithm of the ratio of source to drain charge gives about 0.44 V at the terminal, 11% above the ideal value. The mean speed at the drain end then exceeds \(v_s\) by 14%, so this estimate is rough. At the source of this device the electrons are in fact degenerate, which raises the share, to at most about 13% if they all occupy the lowest subband. The oxide field at the source is about 4.6 MV/cm, below a rough breakdown field of 10 MV/cm. Finally, an energy relaxation time of roughly 0.2 ps corresponds to 20 nm at \(v_s\). This is longer than the drain region just estimated, so a speed set by the local field is doubtful there.

## Variation 1: a speed law with a cut-off

Suppose the same law holds up to \(E=E_c\), after which the speed stays at \(\mu E_c/2\). Where does the current saturate?

The charge falls towards the drain, so speed and field are greatest there. Saturation begins when the drain-end field reaches \(E_c\). Up to that point the current of part (a) is valid, and it must equal \(WC(V_G-V_D)\mu E_c/2\):

\[
\frac{V_GV_D-V_D^2/2}{1+V_D/V_c}=\frac{V_c}{2}(V_G-V_D).
\]

Multiply by \(2(1+V_D/V_c)\):

\[
2V_GV_D-V_D^2=(V_G-V_D)(V_c+V_D)=V_GV_c+V_GV_D-V_cV_D-V_D^2 .
\]

Cancel \(-V_D^2\) and collect the terms in \(V_D\):

\[
V_{\rm sat}=\frac{V_GV_c}{V_G+V_c}=\frac{0.6\times0.4}{1.0}\ \text{V}=0.24\ \text{V}.
\]

This comparison keeps \(E_c\) and halves the limiting speed. If \(\mu\) and the limiting speed are kept instead, \(E_c\) must double. Then \(V_c=0.8\) V and \(V_{\rm sat}=0.48/1.4=0.34\) V. A quoted critical field is therefore incomplete without its speed law.

## Variation 2: a sharper approach to the limiting speed

Now take the speed law \(v=\mu E/\sqrt{1+(E/E_c)^2}\). Keep \(\mu\), \(v_s=\mu E_c\), \(V_G\) and \(V_c\), and find the new onset.

Let \(u=V_G-V\), and let \(g\) be its value at the drain when the speed there reaches \(v_s\). Continuity gives \(v=v_s\,g/u\). Inverting the speed law,

\[
\left(\frac{E_c}{E}\right)^2=\left(\frac{v_s}{v}\right)^2-1=\frac{u^2}{g^2}-1 .
\]

Since \(dx=dV/E\), the channel length fixes \(g\):

\[
V_c=\int_0^L E_c\,dx=\int_g^{V_G}\sqrt{\frac{u^2}{g^2}-1}\;du .
\]

The right side decreases as \(g\) grows, so a larger current could not span the whole channel. Numerical quadrature and root finding give \(g=0.27\) V, hence \(V_{\rm sat}=V_G-g=0.33\) V. The onset is 18% below that of the original law, a larger shift than those estimated above for body charge, contacts and temperature. The current \(WCv_sg\) is 35% higher, because the speed stays closer to \(\mu E\) at moderate fields. With the body charge included as well, the onset is 0.30 V. The value 0.4 V thus belongs to the stated model and is only a rough guide to a silicon device.
